\section*{Steady thickness and thickness transient of a barrier oxide film in the point defect model}

\subsection*{Statement}

A metal M carries a barrier film of the oxide $\mathrm{MO}_{\chi/2}$, in which the cation has charge number $\chi>0$. The film has thickness $L$ and touches an aqueous solution. The electrode potential $V$ is measured against a fixed reference electrode, and $\mathrm{pH}=-\log_{10}a_{\mathrm H}$, where $a_{\mathrm H}$ is the activity of hydrogen ions. With the Faraday constant $F$, the gas constant $R$ and the temperature $T$, write
\begin{equation}
f=\frac{F}{RT},\qquad \gamma=\alpha_3\chi f,\qquad b=\gamma\varepsilon .
\label{eq:defs}
\end{equation}
Here $\alpha_3>0$ is the transfer coefficient of the film-forming reaction and $\varepsilon>0$ is the electric field strength in the film.

Under premises P1 to P6 below, the thickness obeys
\begin{equation}
\frac{dL}{dt}=a\,e^{-bL}-c ,
\label{eq:rate}
\end{equation}
where $a$ and $c$ are positive and depend on $V$ and pH as
\begin{equation}
a=G_0\exp\{\gamma[(1-\alpha)V-\beta\,\mathrm{pH}]\},\qquad
c=D_0\,10^{-n\,\mathrm{pH}} .
\label{eq:ac}
\end{equation}
The constants $G_0$ and $D_0$ are velocities, $\alpha$ and $\beta$ describe the potential drop between film and solution, and $n$ is the kinetic order of film dissolution in $a_{\mathrm H}$.

\textbf{Steady thickness.} If $a>c$, there is one steady thickness, it is positive, and it equals
\begin{equation}
L_{\mathrm{ss}}=\frac{1-\alpha}{\varepsilon}\,V
+\frac{1}{\varepsilon}\left[\frac{n\ln 10}{\gamma}-\beta\right]\mathrm{pH}
+\frac{1}{b}\ln\frac{G_0}{D_0} .
\label{eq:lss}
\end{equation}

\textbf{Transient.} If $V$ and pH are constant for $t>0$ and $L(0)=L_0\ge 0$, then
\begin{equation}
e^{bL(t)}=\frac{a}{c}+\left(e^{bL_0}-\frac{a}{c}\right)e^{-t/\tau},
\qquad \tau=\frac{1}{bc} .
\label{eq:transient}
\end{equation}

\textbf{Asymmetry of potential steps.} Let the film be steady at one potential, and let the potential then be stepped at constant pH so that the steady thickness changes by $\Delta>0$ upward or downward. The times needed to complete half of the thickness change are
\begin{equation}
t_{\mathrm{up}}=\tau\ln\left(1+e^{-b\Delta/2}\right),\qquad
t_{\mathrm{down}}=\tau\ln\left(1+e^{b\Delta/2}\right) .
\label{eq:half}
\end{equation}

\subsection*{Premises}

\textbf{P1. Reactions that change the thickness.} Two reactions create or destroy lattice sites of the film. At the metal--film interface the film grows by
\begin{equation}
\mathrm{M}\longrightarrow \mathrm{M}_{\mathrm M}^{\times}
+\frac{\chi}{2}\,\mathrm{V}_{\mathrm O}^{\bullet\bullet}+\chi e^- ,
\label{eq:grow}
\end{equation}
where $\mathrm{M}_{\mathrm M}^{\times}$ is a cation on its regular site and $\mathrm{V}_{\mathrm O}^{\bullet\bullet}$ is a vacant oxygen site with relative charge $+2$. At the film--solution interface the film dissolves by
\begin{equation}
\mathrm{MO}_{\chi/2}+\chi\,\mathrm{H}^+\longrightarrow
\mathrm{M}^{\chi+}+\frac{\chi}{2}\,\mathrm{H_2O} .
\label{eq:diss}
\end{equation}
The cation has the same charge number in the film and in the solution. All other reactions in the model conserve the number of film sites. The film has a constant molar volume $\Omega$ per formula unit of sites, and its area is constant.

\textbf{P2. Film--solution drop.} The potential of the film at its outer face, minus that of the solution, is
\begin{equation}
\phi_{\mathrm{fs}}=\alpha V+\beta\,\mathrm{pH}+\phi_{\mathrm{fs}}^0 ,
\label{eq:fs}
\end{equation}
with constants $\alpha$, $\beta$ and $\phi_{\mathrm{fs}}^0$, and with $0\le\alpha<1$.

\textbf{P3. Constant field.} The potential falls from the metal side of the film to the solution side with a uniform field strength $\varepsilon$ that does not depend on $V$, pH or $L$. The drop within the film is therefore $\varepsilon L$.

\textbf{P4. Series connection.} There is no potential drop within the metal or the solution. The potential of the metal minus that of the solution is $V+\phi_{\mathrm R}$, with a constant $\phi_{\mathrm R}$ set by the reference electrode. The drops adjust without delay when $V$, pH or $L$ changes.

\textbf{P5. Growth kinetics.} Reaction \eqref{eq:grow} is irreversible, and its rate in moles per area and time is
\begin{equation}
R_3=k_3\exp(\gamma\phi_{\mathrm{mf}}) ,
\label{eq:r3}
\end{equation}
where $\phi_{\mathrm{mf}}$ is the potential of the metal minus that of the film at their common interface, and $k_3>0$ is constant.

\textbf{P6. Dissolution kinetics.} Reaction \eqref{eq:diss} is irreversible. Its potential dependence enters through a factor $\exp[\alpha_7(\delta-\chi)f\phi_{\mathrm{fs}}]$, where $\delta$ is the charge number of the dissolved cation and $\alpha_7$ a transfer coefficient. By P1, $\delta=\chi$, so this factor equals 1 and
\begin{equation}
R_7=k_7\,a_{\mathrm H}^{\,n} ,
\label{eq:r7}
\end{equation}
with constants $k_7>0$ and $n$. The temperature is constant throughout.

\subsection*{Proof of the rate equation}

\textbf{Step 1: site balance.} One mole of reaction \eqref{eq:grow} adds one mole of cation sites and $\chi/2$ moles of oxygen sites, hence a volume $\Omega$. One mole of reaction \eqref{eq:diss} removes the same set of sites and the same volume. Filling an oxygen vacancy from water occupies a site that exists already and leaves the thickness unchanged. Dividing the rate of volume change by the area gives
\begin{equation}
\frac{dL}{dt}=\Omega\,(R_3-R_7) .
\label{eq:balance}
\end{equation}

\textbf{Step 2: drop at the metal--film interface.} By P3 and P4 the three drops add up to the total:
\begin{equation}
\phi_{\mathrm{mf}}+\varepsilon L+\phi_{\mathrm{fs}}=V+\phi_{\mathrm R} .
\label{eq:sum}
\end{equation}
Inserting \eqref{eq:fs} and solving for the first term gives
\begin{equation}
\phi_{\mathrm{mf}}=(1-\alpha)V-\beta\,\mathrm{pH}-\varepsilon L+\phi^* ,
\qquad \phi^*=\phi_{\mathrm R}-\phi_{\mathrm{fs}}^0 .
\label{eq:mf}
\end{equation}
At fixed $V$ and pH, a thicker film leaves a smaller drop to drive its own growth.

\textbf{Step 3: insertion.} Equations \eqref{eq:r3} and \eqref{eq:mf} give
\begin{equation}
\Omega R_3=\Omega k_3e^{\gamma\phi^*}
\exp\{\gamma[(1-\alpha)V-\beta\,\mathrm{pH}]\}\,e^{-\gamma\varepsilon L} .
\label{eq:growthrate}
\end{equation}
Since $a_{\mathrm H}=10^{-\mathrm{pH}}$, equation \eqref{eq:r7} gives $\Omega R_7=\Omega k_7\,10^{-n\,\mathrm{pH}}$. With
\begin{equation}
G_0=\Omega k_3e^{\gamma\phi^*},\qquad D_0=\Omega k_7 ,
\label{eq:gd}
\end{equation}
the balance \eqref{eq:balance} becomes \eqref{eq:rate} with the coefficients \eqref{eq:ac}. The constant $G_0$ thus contains the choice of reference electrode, and $D_0$ is the dissolution velocity at $\mathrm{pH}=0$.

\subsection*{Proof of the steady thickness}

The right side of \eqref{eq:rate} decreases strictly with $L$, because its derivative is $-ab\,e^{-bL}<0$. It equals $a-c$ at $L=0$ and tends to $-c$ as $L\to\infty$. For $a>c$ it therefore has one zero, at positive $L$. Setting it to zero gives
\begin{equation}
e^{bL_{\mathrm{ss}}}=\frac{a}{c},\qquad L_{\mathrm{ss}}=\frac{1}{b}\ln\frac{a}{c} .
\label{eq:ratio}
\end{equation}
The logarithm follows from \eqref{eq:ac}, with $\ln 10^{-n\,\mathrm{pH}}=-n\,\mathrm{pH}\ln 10$:
\begin{equation}
\ln\frac{a}{c}=\gamma(1-\alpha)V-\gamma\beta\,\mathrm{pH}
+n\,\mathrm{pH}\ln 10+\ln\frac{G_0}{D_0} .
\label{eq:logratio}
\end{equation}
Division by $b=\gamma\varepsilon$ yields \eqref{eq:lss}. Its slopes are
\begin{equation}
\frac{\partial L_{\mathrm{ss}}}{\partial V}=\frac{1-\alpha}{\varepsilon},\qquad
\frac{\partial L_{\mathrm{ss}}}{\partial\,\mathrm{pH}}
=\frac{1}{\varepsilon}\left[\frac{n\ln 10}{\gamma}-\beta\right] .
\label{eq:slopes}
\end{equation}

The potential slope contains no rate constant. The reason is visible in the drops: at the steady state $\Omega R_3=c$, and $c$ does not depend on $V$. By \eqref{eq:r3}, the steady value of $\phi_{\mathrm{mf}}$ does not depend on $V$ either. Of an increase $dV$, the film--solution interface takes $\alpha\,dV$, and the film must take the remaining $(1-\alpha)\,dV$ by thickening at constant field.

The pH slope has two parts. The term with $n$ comes from the change in dissolution rate, and the term with $\beta$ comes from the shift of the film--solution drop. The film thickens with rising pH if $n\ln 10/\gamma>\beta$.

\subsection*{Proof of the transient}

\textbf{Step 1: linearisation by substitution.} Let $u=e^{bL}$. The chain rule and \eqref{eq:rate} give
\begin{equation}
\frac{du}{dt}=bu\,\frac{dL}{dt}=bu\left(\frac{a}{u}-c\right)=ab-bc\,u .
\label{eq:linear}
\end{equation}
This equation is linear in $u$, with constant coefficients while $V$ and pH are held.

\textbf{Step 2: solution.} The constant $u=a/c$ solves \eqref{eq:linear}. The difference $w=u-a/c$ obeys $dw/dt=-bc\,w$, so $w(t)=w(0)e^{-bct}$. With $w(0)=e^{bL_0}-a/c$ this is \eqref{eq:transient}.

\textbf{Step 3: admissibility.} For $a>c$, equation \eqref{eq:transient} can be written as
\begin{equation}
e^{bL(t)}=\left(1-e^{-t/\tau}\right)e^{bL_{\mathrm{ss}}}+e^{-t/\tau}e^{bL_0} .
\label{eq:average}
\end{equation}
The right side is a weighted mean of two numbers that are at least 1, so $L(t)\ge 0$ at all times $t\ge0$. The weight moves steadily from the initial to the final term, so $L$ moves monotonically from $L_0$ towards $L_{\mathrm{ss}}$.

\textbf{Step 4: limit without dissolution.} For $c\to 0$ at fixed $t$, the factor $(a/c)(1-e^{-bct})$ tends to $abt$. The transient becomes the logarithmic growth law
\begin{equation}
L(t)=\frac{1}{b}\ln\left(e^{bL_0}+abt\right) ,
\label{eq:log}
\end{equation}
which has no steady thickness.

\subsection*{Proof of the step asymmetry}

Solving \eqref{eq:average} for the time at which a thickness $L$ between $L_0$ and $L_{\mathrm{ss}}$ is reached gives
\begin{equation}
t=\tau\ln\frac{e^{bL_0}-e^{bL_{\mathrm{ss}}}}{e^{bL}-e^{bL_{\mathrm{ss}}}} .
\label{eq:time}
\end{equation}
For the upward step, $L_0=L_{\mathrm{ss}}-\Delta$ and the halfway thickness is $L=L_{\mathrm{ss}}-\Delta/2$. Cancelling $e^{bL_{\mathrm{ss}}}$ gives
\begin{equation}
t_{\mathrm{up}}=\tau\ln\frac{1-e^{-b\Delta}}{1-e^{-b\Delta/2}}
=\tau\ln\left(1+e^{-b\Delta/2}\right) ,
\label{eq:up}
\end{equation}
because $1-q^2=(1-q)(1+q)$ with $q=e^{-b\Delta/2}$. The downward step has $L_0=L_{\mathrm{ss}}+\Delta$ and $L=L_{\mathrm{ss}}+\Delta/2$. The same factorisation with $q=e^{b\Delta/2}$ gives the second formula in \eqref{eq:half}. The time $\tau$ is the same in both, since $c$ depends on pH but not on $V$.

By \eqref{eq:slopes}, a potential step of size $\Delta V>0$ has $\Delta=(1-\alpha)\Delta V/\varepsilon$, so
\begin{equation}
b\Delta=\gamma(1-\alpha)\Delta V .
\label{eq:bdelta}
\end{equation}
The velocities just after the two steps follow from \eqref{eq:rate} and \eqref{eq:ratio}. They are $c(e^{b\Delta}-1)$ for thickening and $c(1-e^{-b\Delta})$ for thinning, and their ratio is $e^{b\Delta}$. Thinning cannot be faster than $c$, because dissolution alone removes the film, whereas growth responds exponentially to the drop at the metal--film interface.

\subsection*{Illustration: zirconium oxide on zirconium}

Consider a model barrier film of composition $\mathrm{ZrO_2}$ on zirconium, so that $\chi=4$. The temperature is 298.15 K and the solution has pH 4. The film is steady at $V=$ 0.5 V, and at $t=0$ the potential is stepped to 1 V.

The kinetic and electrical parameters are assumed: $\alpha=$ 0.6, $\beta=-$0.01 V, $\varepsilon=$ 0.3 V/nm, $\alpha_3=$ 0.1, $n=$ 0.5, $G_0=$ 1 nm/s and $D_0=$ 0.01 nm/s. The results therefore belong to this model film.

\textbf{Coefficients.} Equation \eqref{eq:defs} gives $\gamma=$ 15.6 V$^{-1}$ and $b=$ 4.67 nm$^{-1}$. At this pH, dissolution removes 0.360 nm in 3600 s, and the time constant is $\tau=$ 2141 s.

\textbf{Steady thickness.} Equation \eqref{eq:lss} gives 2.77 nm before the step and 3.44 nm as the new steady value, a difference of $\Delta=$ 0.667 nm. The slopes \eqref{eq:slopes} are 1.33 nm/V and 0.280 nm per pH unit.

\textbf{Transient.} The table lists $L(t)$ from \eqref{eq:transient} for this step and for the reverse step, which starts from the steady film at 1 V and returns to 0.5 V.

\begin{center}
\begin{tabular}{rcc}
$t$ (s) & $L$ after upward step (nm) & $L$ after downward step (nm)\\
\hline
0 & 2.77 & 3.44\\
60 & 2.87 & 3.43\\
600 & 3.16 & 3.38\\
3600 & 3.40 & 3.12
\end{tabular}
\end{center}

Half of the change is complete after 410 s on thickening and after 3743 s on thinning, by \eqref{eq:half}. The initial velocities differ by the factor $e^{b\Delta}=$ 22.5.